# Ion flux to a biased wafer from bias power and ion energy: verification in Python

```python
# Result under test: ion flux = P / (A * E_mean) = 4.4e15 cm^-2 s^-1
# P: bias power given to ions (W); A: area of one wafer face;
# E_mean: arithmetic mean energy of arriving ions.
# Further parts size some effects neglected by this energy balance, for argon;
# the bias power spent in the sheath at the grounded wall is left out.
# Internal units are SI; voltages and electron temperature are in volts.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import i0e, i1e

e, m_e, eps0 = const.e, const.m_e, const.epsilon_0
rng = np.random.default_rng(7)

# Inputs; reactor values are rough typical ones
power = 100.0
mean_energy = 200.0
diameter = 0.300
ion_mass = 39.948 * const.atomic_mass
Te = 3.0
frequency = 13.56e6
slow_frequency = 50e3
fast_frequency = 20 * frequency
pressure_mTorr = 10.0
gas_temperature = 400.0
cx_cross_section = 4e-19
secondary_yield = 0.1
electrode_diameter = 0.340
delivered_fraction = 0.8
plasma_length = 0.10
collision_rate_coefficient = 1e-13

# Main estimate
area = np.pi * diameter**2 / 4
ion_rate = power / (mean_energy * e)
flux = ion_rate / area
current_density = e * flux
assert abs(flux / 1e4 / 1e15 - 4.4) < 0.05

# Sheath voltage: zero mean current fixes the dc part
V_float = 0.5 * Te * np.log(ion_mass / (2 * np.pi * m_e))

def dc_voltage(V_rf):
    z = V_rf / Te
    return V_float + Te * (np.log(i0e(z)) + z)

V_rf = brentq(lambda v: dc_voltage(v) + Te / 2 - mean_energy, 1, 400)
V_dc = dc_voltage(V_rf)
phase = 2 * np.pi * np.arange(20000) / 20000
V_sheath = V_dc + V_rf * np.sin(phase)
assert V_sheath.min() > 0
# Electron current relative to ion current, from Maxwellian wall flux
thermal_flux = np.sqrt(e * Te / (2 * np.pi * m_e))
bohm_speed = np.sqrt(e * Te / ion_mass)
electron_ratio = thermal_flux / bohm_speed * np.exp(-V_sheath / Te)
assert abs(electron_ratio.mean() - 1) < 1e-6

# Work done by the bias per ion: cycle average against Bessel formula
work_bias = V_rf * i1e(V_rf / Te) / i0e(V_rf / Te)
work_average = np.mean(V_sheath * (1 - electron_ratio))
assert abs(work_average / work_bias - 1) < 1e-6

# Count ions of a broad spectrum until an energy budget is spent;
# the wafer area is measured by counting 1 mm cells.
random_phase = rng.uniform(0, 2 * np.pi, 600000)
energies = V_dc + Te / 2 + V_rf * np.sin(random_phase)
budget_eV = 8e7
counted = np.searchsorted(np.cumsum(energies), budget_eV)
assert counted < energies.size
cell = np.arange(-159.5, 160.0, 1.0)
xx, yy = np.meshgrid(cell, cell)
cell_area = np.count_nonzero(xx**2 + yy**2 < 150.0**2) * 1e-6
counted_flux = counted / (budget_eV * e) * power / cell_area
assert abs(counted_flux / flux - 1) < 0.01
slow_energies = V_sheath + Te / 2
wrong_flux = power / (e * area) * np.mean(1 / slow_energies)
assert wrong_flux > 1.5 * flux

# Child-law thickness, tested by integrating Poisson's equation
V_mean = V_dc
sheath = np.sqrt(4 / 9 * eps0 * np.sqrt(2 * e / ion_mass)
                 * V_mean**1.5 / current_density)
poisson_scale = (current_density * sheath**2
                 / (eps0 * np.sqrt(2 * e / ion_mass) * V_mean**1.5))
small_entry = 1e-6  # small entry energy removes the singular start
solution = solve_ivp(
    lambda x, y: [y[1], poisson_scale / np.sqrt(y[0] + small_entry)],
    (0, 1), [0, 0], rtol=1e-8, atol=1e-11)
assert solution.success and abs(solution.y[0, -1] - 1) < 0.01

# Ion trajectories in an oscillating sheath of fixed thickness
crossing_time = 3 * sheath / np.sqrt(2 * e * V_dc / ion_mass)

def arrival_energies(bias_frequency, amplitude, number=800):
    entry = 2 * np.pi * np.arange(number) / number
    omega = 2 * np.pi * bias_frequency
    dt = min(1 / bias_frequency / 200, crossing_time / 1200)
    x = np.zeros(number)
    v = np.full(number, bohm_speed)
    arrival = np.full(number, np.nan)
    for step in range(40000):
        middle = x + v * dt / 2
        voltage = V_dc + amplitude * np.sin(omega * (step + 0.5) * dt + entry)
        field = voltage * 4 / 3 * np.cbrt(middle / sheath) / sheath
        v_new = v + dt * e / ion_mass * field
        x_new = middle + v_new * dt / 2
        hit = np.isnan(arrival) & (x_new >= sheath)
        part = (sheath - x[hit]) / (x_new[hit] - x[hit])
        v_hit = v[hit] + part * (v_new[hit] - v[hit])
        arrival[hit] = ion_mass * v_hit**2 / (2 * e)
        x, v = x_new, v_new
        if not np.isnan(arrival).any():
            return arrival
    raise AssertionError("some ions did not reach the wafer")

steady = arrival_energies(frequency, 0.0, number=4).mean()
slow = arrival_energies(slow_frequency, V_rf).mean()
fast = arrival_energies(fast_frequency, V_rf).mean()
arrival = arrival_energies(frequency, V_rf)
energy_shift = arrival.mean() / mean_energy - 1
# A steady voltage checks the integrator; the two limits check the energy rule
assert abs(steady / mean_energy - 1) < 0.005
assert abs(slow / mean_energy - 1) < 0.02
assert abs(fast / mean_energy - 1) < 0.02
# At this sheath thickness the example bias shifts the mean more than either
# limit does; the size and even the sign of the shift depend on the thickness
assert abs(energy_shift) > abs(slow / mean_energy - 1)
assert abs(energy_shift) > abs(fast / mean_energy - 1)

# Charge exchange: energy fraction handed to fast neutrals
pressure = pressure_mTorr * 1e-3 * const.torr
gas_density = pressure / (const.k * gas_temperature)
free_path = 1 / (gas_density * cx_cross_section)
ratio = sheath / free_path
cx_loss = quad(lambda q: q**(4 / 3) * ratio * np.exp(-(1 - q) * ratio),
               0, 1)[0]
last_collision = np.zeros(1000000)
active = np.arange(last_collision.size)
while active.size:
    trial = last_collision[active] + rng.exponential(1 / ratio, active.size)
    inside = trial < 1
    active = active[inside]
    last_collision[active] = trial[inside]
random_loss = np.mean(last_collision**(4 / 3))
assert abs(random_loss / cx_loss - 1) < 0.03

# Ohmic heating of plasma electrons by the capacitive bias current
edge_density = flux / bohm_speed
bulk_density = edge_density * np.exp(0.5)
rf_current = eps0 * 2 * np.pi * frequency * V_rf / sheath
drift = rf_current * np.cos(phase) / (e * bulk_density)
collision_rate = gas_density * collision_rate_coefficient
ohmic = np.mean(bulk_density * m_e * collision_rate * drift**2) * plasma_length
ohmic_fraction = ohmic * area / power

# Multipliers of the inferred flux
factor_plasma = mean_energy / work_bias
factor_cx = 1 - cx_loss
factor_secondary = 1 / (1 + secondary_yield)
factor_area = (diameter / electrode_diameter)**2
factor_ohmic = 1 - ohmic_fraction
combined = (factor_plasma * factor_cx * factor_secondary * factor_area
            * delivered_fraction * factor_ohmic)

def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Bias power", power, "W")
show("Mean ion energy", mean_energy, "eV")
show("Wafer diameter", diameter * 1e3, "mm")
show("Wafer area", area * 1e4, "cm2")
show("Elementary charge", e, "C")
show("Energy per ion", mean_energy * e, "J")
show("Ion arrival rate", ion_rate, "1/s")
show("Ion current if singly charged", ion_rate * e, "A")
show("Power per wafer area", power / area / 1e4, "W/cm2")
show("ION FLUX", flux / 1e4, "1/(cm2 s)")
show("Ion current density", current_density * 0.1, "mA/cm2")
show("Flux from counting ions", counted_flux / 1e4, "1/(cm2 s)")
show("Wrong flux from averaging 1/E, very slow bias", wrong_flux / 1e4, "1/(cm2 s)")
show("Electron temperature", Te, "eV")
show("Argon ion mass", ion_mass, "kg")
show("Bohm speed", bohm_speed * 100, "cm/s")
show("Implied sheath-edge density", edge_density / 1e6, "1/cm3", 3)
show("Implied bulk density if ions are collisionless", bulk_density / 1e6, "1/cm3", 3)
show("Floating sheath voltage", V_float, "V")
show("Sheath rf amplitude", V_rf, "V")
show("Mean sheath voltage", V_dc, "V")
show("Minimum sheath voltage", V_sheath.min(), "V", 3)
show("Bias work per ion", work_bias, "eV")
show("Plasma source share per ion", mean_energy - work_bias, "eV", 3)
show("Bias frequency", frequency / 1e6, "MHz")
show("Sheath thickness for a steady mean voltage", sheath * 1e3, "mm", 3)
show("Crossing time in bias periods, ion starting from rest", crossing_time * frequency,
     "(no unit)", 3)
show("Trajectory mean, steady voltage", steady, "eV")
show("Slow test frequency", slow_frequency / 1e6, "MHz")
show("Trajectory mean, slow bias", slow, "eV")
show("Fast test frequency", fast_frequency / 1e6, "MHz")
show("Trajectory mean, fast bias", fast, "eV")
show("Trajectory mean, example bias", arrival.mean(), "eV")
show("Mean-energy shift, example bias", 100 * energy_shift, "%", 2)
show("Trajectory lowest energy", arrival.min(), "eV", 3)
show("Trajectory highest energy", arrival.max(), "eV", 3)
show("Gas pressure", pressure_mTorr, "mTorr")
show("Gas temperature", gas_temperature, "K")
show("Charge-exchange cross-section", cx_cross_section * 1e4, "cm2")
show("Charge-exchange free path", free_path * 1e3, "mm", 3)
show("Energy fraction to fast neutrals, steady-voltage sheath", cx_loss, "(no unit)", 3)
show("Secondary electron yield", secondary_yield, "(no unit)")
show("Powered electrode diameter", electrode_diameter * 1e3, "mm")
show("Delivered power fraction", delivered_fraction, "(no unit)")
show("Plasma length", plasma_length * 100, "cm")
show("Electron collision coefficient", collision_rate_coefficient * 1e6,
     "cm3/s")
show("Capacitive current amplitude, fixed sheath thickness", rf_current * 0.1, "mA/cm2", 3)
show("Ohmic fraction of bias power, capacitive current only", ohmic_fraction, "(no unit)", 2)
show("Flux factor, plasma share", factor_plasma, "(no unit)", 3)
show("Flux factor, charge exchange", factor_cx, "(no unit)", 3)
show("Flux factor, secondary electrons", factor_secondary, "(no unit)", 3)
show("Flux factor, electrode area", factor_area, "(no unit)", 3)
show("Flux factor, ohmic heating", factor_ohmic, "(no unit)", 3)
show("Combined flux factor", combined, "(no unit)", 2)
show("Corrected flux, rough", combined * flux / 1e4, "1/(cm2 s)", 2)
print("all assertions hold")
```

Printed output:

```
Bias power: 100 W
Mean ion energy: 200 eV
Wafer diameter: 300 mm
Wafer area: 706.9 cm2
Elementary charge: 1.602e-19 C
Energy per ion: 3.204e-17 J
Ion arrival rate: 3.121e+18 1/s
Ion current if singly charged: 0.5 A
Power per wafer area: 0.1415 W/cm2
ION FLUX: 4.415e+15 1/(cm2 s)
Ion current density: 0.7074 mA/cm2
Flux from counting ions: 4.419e+15 1/(cm2 s)
Wrong flux from averaging 1/E, very slow bias: 1.741e+16 1/(cm2 s)
Electron temperature: 3 eV
Argon ion mass: 6.634e-26 kg
Bohm speed: 2.692e+05 cm/s
Implied sheath-edge density: 1.64e+10 1/cm3
Implied bulk density if ions are collisionless: 2.7e+10 1/cm3
Floating sheath voltage: 14.04 V
Sheath rf amplitude: 193.5 V
Mean sheath voltage: 198.5 V
Minimum sheath voltage: 5.04 V
Bias work per ion: 192 eV
Plasma source share per ion: 8.04 eV
Bias frequency: 13.56 MHz
Sheath thickness for a steady mean voltage: 1.85 mm
Crossing time in bias periods, ion starting from rest: 2.43 (no unit)
Trajectory mean, steady voltage: 200 eV
Slow test frequency: 0.05 MHz
Trajectory mean, slow bias: 200.1 eV
Fast test frequency: 271.2 MHz
Trajectory mean, fast bias: 199.9 eV
Trajectory mean, example bias: 215 eV
Mean-energy shift, example bias: 7.5 %
Trajectory lowest energy: 151 eV
Trajectory highest energy: 252 eV
Gas pressure: 10 mTorr
Gas temperature: 400 K
Charge-exchange cross-section: 4e-15 cm2
Charge-exchange free path: 10.4 mm
Energy fraction to fast neutrals, steady-voltage sheath: 0.0726 (no unit)
Secondary electron yield: 0.1 (no unit)
Powered electrode diameter: 340 mm
Delivered power fraction: 0.8 (no unit)
Plasma length: 10 cm
Electron collision coefficient: 1e-07 cm3/s
Capacitive current amplitude, fixed sheath thickness: 7.89 mA/cm2
Ohmic fraction of bias power, capacitive current only: 0.007 (no unit)
Flux factor, plasma share: 1.04 (no unit)
Flux factor, charge exchange: 0.927 (no unit)
Flux factor, secondary electrons: 0.909 (no unit)
Flux factor, electrode area: 0.779 (no unit)
Flux factor, ohmic heating: 0.993 (no unit)
Combined flux factor: 0.54 (no unit)
Corrected flux, rough: 2.4e+15 1/(cm2 s)
all assertions hold
```
